# Finite Nuclei, the Z = 137 Singularity and the Critical Charge

## Problem

The lowest Dirac level of an electron bound to a point charge $Z$ ceases to exist near $Z=137$.

1. Find the origin of this singularity, and show that a nucleus of finite radius removes it.
2. Estimate the nuclear charge at which the 1s level, measured from the rest energy, reaches $-2mc^2$. Treat first an ion with one electron, then a neutral atom.

Take the nucleus as a uniformly charged ball of radius $R=r_0A^{1/3}$, with the round model parameters $r_0=1.2$ fm and $A=2.5Z$.

**Conventions.** Equations are in Hartree atomic units, so $mc^2=c^2$ with $c=137.036$, and $\zeta=Z/c$. The energy $E$ includes the rest energy, and the level is $\varepsilon=E-c^2$. The threshold $\varepsilon=-2c^2$ is then $E=-c^2$, the top of the lower continuum. Nuclear radii are given in fm and relativistic energies in multiples of $mc^2$. Radiative corrections are omitted.

## Solution

### The point nucleus

For s$_{1/2}$ states the radial functions $G$ and $F$ (large and small component, each multiplied by $r$) obey

$$G'=\frac{G}{r}+\frac{E+c^2-V}{c}F,\qquad F'=-\frac{F}{r}-\frac{E-c^2-V}{c}G. \tag{1}$$

Put $V=-Z/r$ and try $G=r^\gamma e^{-\lambda r}$, $F=qG$. Then $G'/G=F'/F=\gamma/r-\lambda$. Equating the $1/r$ terms and the constants in both equations gives

$$\gamma-1=\zeta q,\quad \gamma+1=-\frac{\zeta}{q},\quad -\lambda=\frac{(E+c^2)q}{c},\quad \lambda q=\frac{E-c^2}{c}.$$

The product of the first two is $\gamma^2-1=-\zeta^2$, and their quotient gives $q^2=(1-\gamma)/(1+\gamma)$. The last two give $E-c^2=-q^2(E+c^2)$. Hence

$$E=c^2\,\frac{1-q^2}{1+q^2}=c^2\gamma=c^2\sqrt{1-\zeta^2},\qquad \frac{dE}{dZ}=-\frac{c\,\zeta}{\sqrt{1-\zeta^2}}. \tag{2}$$

At $\zeta=1$ the level ends at $E=0$ with infinite slope, still $c^2$ above the lower continuum.

The cause lies at the origin. There $E\pm c^2$ is negligible beside $Z/r$, and (1) becomes $rG'=G+\zeta F$, $rF'=-F-\zeta G$. A power $r^s$ requires $(s-1)(s+1)=-\zeta^2$, so $s=\pm\sqrt{1-\zeta^2}$. For $\zeta<1$ the less singular solution can be selected. For $\zeta>1$ the exponents are imaginary: both solutions oscillate in $\ln r$ with bounded amplitude, and neither is preferred. The boundary condition that should fix the energy is missing.

### The finite nucleus

Inside the ball the enclosed charge is $Zr^3/R^3$, so $V'=Zr/R^3$. Integrating inwards from $V(R)=-Z/R$ gives

$$V(r)=-\frac{Z}{2R}\left(3-\frac{r^2}{R^2}\right)\quad(r<R),\qquad V(r)=-\frac Zr\quad(r\ge R). \tag{3}$$

This potential is finite at the origin. The two behaviours there are now $G\sim r$ and $F\sim 1/r$. The second is not square integrable, so one regular solution remains for every $Z$.

To see that its energy is smooth in $Z$, write $G=\rho\cos\phi$, $F=\rho\sin\phi$. From (1),

$$\phi'=\frac{F'G-FG'}{\rho^2}=-\frac{\sin2\phi}{r}-\frac{E-V}{c}+c\cos2\phi, \tag{4}$$

$$\frac{(\rho^2)'}{\rho^2}=\frac{2(GG'+FF')}{\rho^2}=\frac{2\cos2\phi}{r}+2c\sin2\phi. \tag{5}$$

Let $\phi_{\rm out}$ belong to the solution regular at the origin and $\phi_{\rm in}$ to the one decaying at infinity. Each phase is defined only up to a multiple of $\pi$. Fix the branches by $\phi_{\rm out}(0)=0$ and $-\pi/2<\phi_{\rm in}(\infty)<0$; the latter follows from $F/G\to-\sqrt{(c^2-E)/(c^2+E)}$ for a decaying solution. The 1s level is the root of $\Delta=\phi_{\rm out}(R)-\phi_{\rm in}(R)=0$; other s levels have $\Delta$ equal to other multiples of $\pi$.

Differentiate (4) with respect to $E$, writing $\phi_E=\partial\phi/\partial E$:

$$\phi_E'=-\left(\frac{2\cos2\phi}{r}+2c\sin2\phi\right)\phi_E-\frac1c .$$

The bracket is the right side of (5), so $(\rho^2\phi_E)'=-\rho^2/c$. Integrate outwards from the origin to $R$ for $\phi_{\rm out}$ and inwards from infinity to $R$ for $\phi_{\rm in}$; at both starting points $\rho^2\phi_E$ vanishes. At a level the two pieces join into one function, and

$$\frac{\partial\Delta}{\partial E}=-\frac{1}{c\,\rho(R)^2}\int_0^\infty\rho^2dr<0. \tag{6}$$

At fixed $R$, a change of $Z$ enters (4) through $+V/c$, with $\partial V/\partial Z=V/Z$. The same steps give

$$\frac{\partial\Delta}{\partial Z}=\frac{1}{c\,\rho(R)^2}\int_0^\infty\rho^2\,\frac VZ\,dr .$$

Since $\partial\Delta/\partial E$ is not zero, the implicit function theorem gives a smooth $E(Z)$ while $|E|<c^2$, with

$$\frac{dE}{dZ}=-\frac{\partial\Delta/\partial Z}{\partial\Delta/\partial E}=\left\langle\frac VZ\right\rangle,\qquad\left|\frac{dE}{dZ}\right|\le\frac{3}{2R}. \tag{7}$$

The bound holds because $|V|/Z$ is largest at the centre. Nothing happens at $\zeta=1$, and the singularity is removed. With the model radius held fixed, the slope at $Z=137.036$ is $-0.0201\,mc^2$ per unit charge, both from finite differences of the energy and from the mean value in (7).

### A table of cases

Integrating (4) numerically, with $R$ following the radius law, gives these levels:

| $Z$ | $R$ (fm) | $\varepsilon/mc^2$, ball | $\varepsilon/mc^2$, point |
|---:|---:|---:|---:|
| 100 | 7.56 | −0.3154 | −0.3163 |
| 130 | 8.25 | −0.6473 | −0.6837 |
| 137 | 8.40 | −0.7725 | −0.9771 |
| 140 | 8.46 | −0.8356 | none |
| 150 | 8.65 | −1.1019 | none |
| 165 | 8.93 | −1.7308 | none |

At $Z=100$ the nuclear size shifts the level by about $0.001\,mc^2$; at $Z=137$ by about $0.2\,mc^2$.

Shrinking the nucleus shows how the singularity returns. At $\zeta=1$, radii of 8.4, $8.4\times10^{-3}$ and $8.4\times10^{-6}$ fm give $E=0.227$, $0.091$ and $0.056\,mc^2$, a slow descent towards the point value zero. At $Z=150$ there is no point value to approach: $E$ falls from $-0.114\,mc^2$ at 8 fm to $-0.596\,mc^2$ at 1 fm, and reaches $-mc^2$ at $R=0.44$ fm.

### The condition at the threshold

Set $E=-c^2$. Outside the nucleus (1) becomes

$$rG'=G+\zeta F,\qquad rF'=-F+(2cr-\zeta)G.$$

The first equation gives $\zeta F=rG'-G$, whose derivative is $\zeta F'=rG''$. Multiply the second equation by $\zeta$ and insert both, using $2c\zeta=2Z$:

$$r^2G''=-(rG'-G)+(2Zr-\zeta^2)G,$$

$$r^2G''+rG'+(\zeta^2-1-2Zr)G=0. \tag{8}$$

Let $x=\sqrt{8Zr}$. Then $r\,d/dr=(x/2)\,d/dx$ and $2Zr=x^2/4$. Since $r^2G''+rG'=(r\,d/dr)^2G$, multiplying (8) by 4 gives

$$x^2\frac{d^2G}{dx^2}+x\frac{dG}{dx}-(x^2-\nu^2)G=0,\qquad \nu=2\sqrt{\zeta^2-1}.$$

This is the modified Bessel equation of imaginary order $i\nu$. Its decaying solution is $G=K_{i\nu}(\sqrt{8Zr})$, which falls off essentially as $e^{-\sqrt{8Zr}}$.

The state is thus still localized when it touches the continuum. The reason is a Coulomb barrier: the classical momentum obeys $c^2p^2=(E-V)^2-c^4=Z^2/r^2-2c^2Z/r$, which is negative for $r>Z/2c^2$. Below the threshold, $E<-c^2$, the momentum is real at infinity and the exterior solutions oscillate there. The bound-state problem then has no solution continuing this level.

$V$ is continuous at $R$, and so are $G$, $F$ and therefore $G'$. With $b=RG'(R)/G(R)$ from the interior, the critical condition is

$$b=\frac x2\,\frac{K'_{i\nu}(x)}{K_{i\nu}(x)},\qquad x=\sqrt{8ZR}. \tag{9}$$

For $b$, put $s=r/R$. Inside the ball at $E=-c^2$,

$$s\frac{dG}{ds}-G=\frac{\zeta s(3-s^2)}2F,\qquad s\frac{dF}{ds}+F=-s\left[\frac{\zeta(3-s^2)}2-2cR\right]G .$$

Insert $G=\sum g_ns^{2n+1}$ and $F=\sum f_ns^{2n+2}$ and compare powers of $s$:

$$2n\,g_n=\tfrac32\zeta f_{n-1}-\tfrac12\zeta f_{n-2},$$

$$(2n+3)f_n=-\left(\tfrac32\zeta-2cR\right)g_n+\tfrac12\zeta g_{n-1}.$$

Start with $g_0=1$ and set coefficients of negative index to zero. Then $b=\sum(2n+1)g_n/\sum g_n$.

### The ion with one electron

The first root of (9) with the radius law is

$$Z_{\rm cr}^{\rm bare}=169.7,$$

where $R=9.02$ fm, $\zeta=1.238$, $\nu=1.461$, $x=0.481$ and $b=0.282$. Direct integration of (4) at $E=-c^2$ gives the same charge; this agreement is tested in the numerical check. Changing $r_0$ to 1.1 or 1.3 fm moves the root to 168.6 or 170.7, so a change of 8% in the radius costs about one unit of charge.

This weak dependence can be understood for very small $R$. When $x\ll1$,

$$K_{i\nu}(x)\simeq{\rm Re}\left[\Gamma(i\nu)\left(\frac2x\right)^{i\nu}\right]=\frac{|\Gamma(1+i\nu)|}{\nu}\sin\theta,$$

$$\theta=\nu\ln\frac2x+\arg\Gamma(1+i\nu),$$

where $\Gamma(i\nu)=\Gamma(1+i\nu)/(i\nu)$ was used. Because $x\propto\sqrt r$, $r\,d\theta/dr=-\nu/2$, and (9) becomes $b=-(\nu/2)\cot\theta$.

For positive $b$ the first root has $\theta=\pi-\delta$ with $\tan\delta=\nu/2b$. As $R\to0$, $\nu$ is small, so $\delta\simeq\nu/2b$ and $\arg\Gamma(1+i\nu)\simeq-\gamma_E\nu$, where $\gamma_E=0.577$ is Euler's constant. Also $\ln(2/x)=\frac12\ln[1/(2ZR)]$, with $Z\simeq c$. Collecting the terms,

$$\frac\nu2\Lambda=\pi,\qquad \Lambda=\ln\frac1{2cR}-2\gamma_E+\frac1b,$$

$$\zeta_{\rm cr}^2-1\simeq\frac{\pi^2}{\Lambda^2}. \tag{10}$$

Here $b=0.550$, its value at $\zeta=1$ and $R\to0$. The critical charge returns to 137 only as an inverse squared logarithm. At $R=10^{-16}$ bohr it is still 137.698, and (10) gives 137.699.

At the real radius $\Lambda=3.729$, and (10) gives $137.04\sqrt{1+(\pi/3.729)^2}=179.2$. That is 9.5 units too high, because $\nu=1.46$ is not small. Several approximations fail together. At $\zeta=1.238$ the value of $b$ has fallen from 0.550 to 0.282, and the linear form $\delta\simeq\nu/2b$ gives 2.59 where the arctangent gives 1.20; the linear form of $\arg\Gamma$ is also inaccurate. These errors partly cancel, so correcting only one of them does not repair the estimate: the exact $b$ alone gives 163.6, the arctangent alone 200.8, and the exact $\arg\Gamma$ alone 166.3. Keeping all of them exact, with the true $Z$ in the logarithm, the small-$x$ form $b=-(\nu/2)\cot\theta$ gives 170.3; the remaining 0.6 unit needs the full condition (9).

### The neutral atom

The other electrons repel the 1s electron and raise its level, so a larger nuclear charge is needed. As a simple density functional, use relativistic Thomas–Fermi theory. Let $U$ be the repulsion energy due to the cloud, $V_{\rm tot}=V+U$ and $W=-V_{\rm tot}$. In a neutral atom, states are filled locally up to zero energy relative to rest:

$$\sqrt{c^4+c^2p_F^2}-c^2=W\quad\Rightarrow\quad p_F^2=2W+\frac{W^2}{c^2}.$$

With two spin states per cell of phase space, the density and Poisson's equation are

$$n=\frac{p_F^3}{3\pi^2},\qquad \nabla^2U=-4\pi n. \tag{11}$$

The cloud contains the 1s electron, which does not repel itself. Its own potential is therefore subtracted from $U$. Exchange with the other electrons is neglected.

A first-order estimate uses the 1s state of the bare ion at its critical charge, with mean radius 118.5 fm. There the mean cloud repulsion is $\langle U\rangle=0.2346\,mc^2$, and the part due to the electron itself is $J=0.0301\,mc^2$. Along the radius law, averaged over the last half unit of charge below the critical value, the level falls by $0.0607\,mc^2$ (31 keV) per unit charge. The added charge must compensate the repulsion:

$$\Delta Z\simeq\frac{\langle U\rangle-J}{|dE/dZ|}=\frac{0.2346-0.0301}{0.0607}\simeq3.4. \tag{12}$$

Solving the Dirac equation in the screened potential, with the cloud recomputed for each $Z$, gives a shift of 3.5 and

$$Z_{\rm cr}^{\rm atom}\simeq173.2\qquad\text{at}\qquad\varepsilon=-2mc^2=-37\,557.7\ \text{Ha}=-1022.0\ \text{keV}.$$

Without removal of the self-repulsion the result is 173.7.

### How far the estimate can be trusted

The weak point is the cloud close to the nucleus. There $W\simeq Z/r$ far exceeds $c^2$, so $p_F\simeq\zeta/r$ and the reduced wavelength is $r/\zeta\simeq0.8\,r$. The potential changes appreciably over that distance, whereas the local density formula assumes that it does not.

The number of electrons which (11) puts inside the nucleus shows the effect. With $p_F\simeq W/c$ and $U$ neglected beside $V$,

$$N_{\rm in}\simeq\frac{4\zeta^3}{3\pi}\int_0^1s^2\left(\frac{3-s^2}2\right)^3ds\simeq0.424\times1.90\times0.597\simeq0.5.$$

Half an electron within 9 fm looks excessive when even the 1s state has a mean radius of 118.5 fm. This suggests, without proving it, that the screening is overestimated.

The nonrelativistic cloud offers a comparison. Dropping $W^2/c^2$ and writing $W=Z\chi/r$, $r=ay$, turns (11) for a point nucleus into $\chi''=\chi^{3/2}/\sqrt y$ if $a=(9\pi^2/128)^{1/3}Z^{-1/3}=0.885\,Z^{-1/3}$. Near the origin $\chi\simeq1-By$, with $B=1.588$ from the numerical solution. Hence $W\simeq Z/r-ZB/a$, and the central repulsion is

$$U(0)=\frac{ZB}{a}=\frac{1.588}{0.885}\,Z^{4/3}\simeq1.69\times10^3\ \text{Ha}\simeq0.090\,mc^2$$

at $Z=169.7$. The relativistic cloud has $U(0)=0.62\,mc^2$. Since $U$ decreases outwards, 0.090 is an upper limit to $\langle U\rangle$ for the nonrelativistic cloud. The value $J=0.030\,mc^2$ belongs to the compact relativistic 1s state, which this cloud does not contain; the potential of a nonrelativistic 1s electron is at most $Z$ Ha $=0.009\,mc^2$. Whatever is subtracted, (12) gives a shift of at most $0.090/0.061\simeq1.5$, and to first order a critical charge of at most about 171.2.

At the same first order the two shifts are 3.4 and at most 1.5, so the two clouds differ by about 2 units or more. A nonrelativistic cloud omits the relativistic contraction of the inner shells, while the relativistic one seems too dense at the centre, so a value between them is plausible, though the two clouds alone do not establish it. That a finite critical charge exists does not depend on this choice, but its units digit does. The two clouds suggest a critical charge of the neutral atom roughly between 170 and 173; they cannot decide which element is the first beyond the threshold. A sharper answer needs the electron density from Dirac orbitals. A self-consistent Dirac–Hartree atom in the same model (each orbital without its own repulsion, no exchange) holds about 0.1 electron inside the nucleus and reaches the threshold near $Z=172.7$. The relativistic cloud thus overestimates the shift by only about half a unit, and the value lies near the upper end of the range. Exchange and radiative corrections remain to be added.

## Table of computed values

```
speed of light c = 137.035999 a.u.
threshold -2mc^2 = -37557.73 Ha = -1021.998 keV
Z=100, R=1e-8 bohr: E = 0.68372981 mc^2; point formula 0.68372981 mc^2
Z=150: E by shooting -0.101875 mc^2, by diagonalization -0.101875 mc^2
1s level E - mc^2, in mc^2 (ball nucleus; point nucleus):
  Z=100: R = 7.560 fm, ball -0.31539, point -0.31627
  Z=120: R = 8.033 fm, ball -0.50820, point -0.51711
  Z=130: R = 8.250 fm, ball -0.64725, point -0.68369
  Z=137: R = 8.396 fm, ball -0.77248, point -0.97708
  Z=140: R = 8.457 fm, ball -0.83563, point none
  Z=150: R = 8.653 fm, ball -1.10187, point none
  Z=160: R = 8.842 fm, ball -1.48432, point none
  Z=165: R = 8.933 fm, ball -1.73075, point none
Z=137.036, fixed R: dE/dZ = -0.020132 mc^2 (difference), -0.020132 mc^2 (mean of V/Z)
Z=165.000, fixed R: dE/dZ = -0.054426 mc^2 (difference), -0.054426 mc^2 (mean of V/Z)
Z=c, R = 8.397e+00 fm: E = 0.22680 mc^2
Z=c, R = 8.397e-03 fm: E = 0.09112 mc^2
Z=c, R = 8.397e-06 fm: E = 0.05616 mc^2
Z=150, R = 8 fm: E = -0.11440 mc^2
Z=150, R = 3 fm: E = -0.29260 mc^2
Z=150, R = 1 fm: E = -0.59645 mc^2
Z=150 reaches the lower continuum at R = 0.4445 fm
bare critical charge: shooting 169.7065, Bessel condition 169.7065
  there: R = 9.0170 fm, zeta = 1.23841, nu = 1.46103, x = 0.48098, b = 0.28238
  with r0 = 1.1 fm: bare critical charge 168.649
  with r0 = 1.3 fm: bare critical charge 170.724
b at zeta=1, R->0: 0.54954
R = 1e-08 bohr: critical charge 140.6526, small-R law 140.7124
R = 1e-16 bohr: critical charge 137.6983, small-R law 137.6992
small-R law at the real radius: 179.18 (Lambda = 3.7293)
Thomas-Fermi initial slope, nonrelativistic limit: -1.58763
relativistic cloud at bare critical Z: 169.686 electrons, U(0) = 0.62057 mc^2
critical 1s state: mean radius 0.002239 bohr = 118.50 fm
slope there along R(Z): -0.06071 mc^2 = -31.02 keV per unit charge
mean cloud repulsion 0.23464 mc^2, own part 0.03005 mc^2
screening shift: first order 3.370, full 3.458
critical charge with the whole cloud (self-repulsion kept): 173.69
critical charge with self-repulsion removed: 173.16
first whole charge beyond it: 174
```
